Why superheavy field shifts follow the radius to the power 2γ

Two isotopes of an element near Z = 120 may differ by tens of neutrons. Their spectral lines then differ mainly because the larger nucleus spreads its charge and binds the electrons less. To turn a line shift into a change of nuclear size, one can write

δE = F δ⟨r²⟩,

with a constant F. This is safe if the electron density at the nucleus is the same for both isotopes. In a superheavy element that density rises so steeply towards the centre that it depends on the nuclear radius itself. The question is which function of the radius replaces ⟨r²⟩, and how large the error of the linear formula becomes.

**The model**

One electron moves in a fixed central potential V(r). The units are ħ = c = m = 1, where m is the electron mass, so lengths are in reduced Compton wavelengths and the energy E includes the rest energy. Write ζ = Zα and let G and F(r) be r times the large and small radial functions. The radial Dirac equations are

G′ = −(κ/r) G + (E − V + 1) F
F′ = (κ/r) F − (E − V − 1) G,

with ∫(G² + F²) dr = 1, κ = −1 for s1/2 and κ = +1 for p1/2. These are the states treated here. The symbol F has two meanings: beside G it is the small radial function, and beside energy shifts and ⟨r²⟩ it is the field-shift factor.

The nuclear charge ends at the radius R. Outside, V = −ζ/r. Inside,

V = −(ζ/R) φ(s), s = r/R, φ(1) = 1.

For a uniformly charged ball φ = (3 − s²)/2. All isotopes are first given the same shape function φ and differ in R alone. We require ζ < 1 and R ≪ ζ, so that the Coulomb energy at the nuclear edge is much larger than the electron's rest energy.

In an atom the other electrons add a smooth potential, which is nearly a constant v₀ at the nucleus. There it replaces E by E − v₀. Since E and v₀ are both negligible beside ζ/r in that region, such screening changes the amplitude of the electron wave but not the leading power of R. This holds for a fixed mean field; the response of the other electrons to the change of isotope is left out.

**First derivation: matching to a point nucleus**

Just outside the nucleus ζ/r is much larger than E ± 1. The equations become

G′ = −(κ/r) G + (ζ/r) F
F′ = (κ/r) F − (ζ/r) G.

Try G and F proportional to r^p. The first equation gives F/G = (p + κ)/ζ. The second gives (p − κ)F = −ζG. Together they require p² = κ² − ζ², so p = ±γ with

γ = √(1 − ζ²).

The general solution in this region is therefore

G = a r^γ + b r^(−γ)
F = [a(κ + γ) r^γ + b(κ − γ) r^(−γ)]/ζ.

For a point nucleus we keep the regular part alone, b = 0. When γ < 1/2, as at Z = 120, r^(−γ) is normalizable too, so this choice rests on the limit R → 0 of a finite nucleus, in which b vanishes, as shown below. A finite nucleus fixes b through the solution inside. With E ± 1 dropped there too, and s as variable, the interior equations read

dG/ds = −(κ/s) G + ζφ F
dF/ds = (κ/s) F − ζφ G.

They do not contain R. The edge ratio q = F(R)/G(R) thus depends on ζ, κ and the charge shape, but not on the size. Put τ = (b/a) R^(−2γ). Equating the outside ratio at R to q gives

ζq (1 + τ) = κ + γ + (κ − γ)τ,

and hence

τ = (κ + γ − ζq)/(ζq − κ + γ), b = aτ R^(2γ).

The power 2γ has appeared: it measures how much irregular solution the nucleus admits.

To obtain the energy, compare this state with the point-nucleus state G₀, F₀, E₀. Differentiating GF₀ − FG₀ and inserting the radial equations for both states, the κ terms cancel. If the two potentials are V and V₀, what remains is

(GF₀ − FG₀)′ = [(E − V) − (E₀ − V₀)] (GG₀ + FF₀).

Outside the nucleus V = V₀. Integrate from R to infinity, where both states vanish:

−[GF₀ − FG₀] at R = (E − E₀) ∫ from R to ∞ (GG₀ + FF₀) dr.

Near the nucleus G₀ = a₀r^γ and F₀ = a₀(κ + γ)r^γ/ζ. The terms in a cancel in the bracket, leaving

GF₀ − FG₀ = (a₀b/ζ)[(κ + γ) − (κ − γ)] = 2γa₀b/ζ.

For a small nucleus the outer parts of the two states nearly coincide, so the integral is 1 and a = a₀ to leading order. The total size shift is

ΔE = E − E₀ = −(2γ/ζ) a₀² τ R^(2γ). (1)

At fixed shape ⟨r²⟩ is proportional to R². With y = ⟨r²⟩, the shift between two isotopes is

δE = K (y₂^γ − y₁^γ), (2)

where K does not depend on the isotope. This is the change of the root-mean-square radius raised to the power 2γ.

**The coefficient for 1s, and the light-element limit**

For the 1s state of a point nucleus,

G₀ = a₀ r^γ e^(−ζr), F₀ = −[(1 − γ)/ζ] G₀, E₀ = γ.

Insertion in the first radial equation confirms this: the 1/r terms give 1 + (γ − 1) = γ, and the constant terms give (γ + 1)(γ − 1)/ζ = −ζ. The second equation, divided by F₀, gives the same two values: −1 + ζ²/(1 − γ) = γ and (γ − 1)ζ/(1 − γ) = −ζ. The normalization contains the factor

1 + (1 − γ)²/ζ² = 2/(1 + γ),

because ζ² = (1 − γ)(1 + γ). The remaining integral is ∫ r^(2γ) e^(−2ζr) dr = Γ(2γ + 1)/(2ζ)^(2γ+1). Thus

a₀² = [(1 + γ)/2] (2ζ)^(2γ+1)/Γ(2γ + 1),

and equation (1) becomes

ΔE(1s) = −2γ(1 + γ) τ (2ζR)^(2γ)/Γ(2γ + 1). (3)

For small ζ and a uniform ball, G is proportional to s inside. Taking G = s, the small component obeys (sF)′ = −ζφs², so

q = −ζ ∫ from 0 to 1 of s²(3 − s²)/2 ds = −2ζ/5.

Since κ + γ = γ − 1 ≈ −ζ²/2, the numerator of τ is −ζ²/2 + 2ζ²/5 = −ζ²/10. Its denominator is 2, so τ = −ζ²/20. With γ = 1 and Γ(3) = 2, equation (3) gives

ΔE = (ζ²/10)(2ζR)² = (2/5) ζ⁴R² = (2/3) ζ⁴⟨r²⟩,

where ⟨r²⟩ = 3R²/5. This is the nonrelativistic result. The linear formula is the limit γ → 1 of the power law.

**Second derivation: growing the nucleus**

The second route compares two nuclei of nearly equal size. Use the identity for (GF₀ − FG₀)′ again, now with both nuclei finite, and integrate from 0 to infinity. Both states vanish at both ends. As the nuclei approach each other, the overlap integral tends to 1 and

dE = ∫ dV (G² + F²) dr. (4)

The energy changes by the average of the potential change. No weak-field expansion has been made.

At fixed r, enlarging R changes the interior potential by

∂V/∂R = (ζ/R²)(φ + sφ′), φ′ = dφ/ds,

and leaves the exterior unchanged. Write the interior state as G = G(R)g(s), F = G(R)f(s), with g(1) = 1 and f(1) = q. Since dr = R ds,

dE/dR = [G(R)²/R] ζJ,
J = ∫ from 0 to 1 (φ + sφ′)(g² + f²) ds.

When E ± 1 is neglected inside, J is independent of R. The edge amplitude is G(R) = aR^γ(1 + τ). With a = a₀ to leading order,

dE/dR = a₀²(1 + τ)² ζJ R^(2γ−1). (5)

Integration from zero radius gives

ΔE = a₀²(1 + τ)² [ζJ/(2γ)] R^(2γ). (6)

The power agrees with (1). The coefficients look different, but J can be found in closed form. The interior equations give

d(2gf)/ds = 2ζφ(f² − g²)
d(g² + f²)/ds = (2κ/s)(f² − g²).

Therefore, in the derivative of sζφ(g² + f²) − 2κgf, the terms in f² − g² cancel:

d/ds [sζφ(g² + f²) − 2κgf] = ζ(φ + sφ′)(g² + f²).

The right side is the integrand of ζJ. The bracket vanishes at s = 0, so its value at s = 1 is

ζJ = ζ(1 + q²) − 2κq = [(ζq − κ)² − γ²]/ζ,

using κ² − γ² = ζ². From the definition of τ,

1 + τ = 2γ/(ζq − κ + γ)
τ/(1 + τ)² = [γ² − (ζq − κ)²]/(4γ²).

It follows that (1 + τ)²ζJ = −4γ²τ/ζ. Substitution in (6) reproduces (1), including its sign and factor. For the ball φ + sφ′ = 3(1 − s²)/2 is not negative, so J > 0: a larger nucleus raises the level.

**The error of the linear formula**

Differentiating (2) gives the local field-shift factor

F(y) = dE/dy = γK y^(γ−1).

It falls as the nucleus grows. Let x = (y₂ − y₁)/y₁. If F is taken at y₁, then

linear/power law = γx/[(1 + x)^γ − 1].

Since (1 + x)^γ − 1 = γx[1 + (γ − 1)x/2 + …], the ratio is

1 + (1 − γ)x/2 + … . (7)

The linear formula is too large by the fraction (1 − γ)x/2. In practice F may be fitted to a pair of finite separation x_c. The fitted value then contains the factor 1 + (γ − 1)x_c/2, and the leading error becomes

ε = (1 − γ)(x − x_c)/2. (8)

The error needs both a large charge, which lowers γ, and a large size difference. As γ → 0 the ratio before (7) tends to x/ln(1 + x), but that limit is formal. The relative correction to (1) scales as R when γ > 1/2 and as R^(2γ) when γ < 1/2. As γ → 0 the latter is no longer small and the leading-order coefficient fails: at Z = 135, with the radius used below, the numerical dE/dR for 1s exceeds the leading-order value by about 30%. A power law calibrated on a pair of isotopes degrades more slowly.

**Which radius enters when the shape changes**

Equation (2) contains ⟨r²⟩^γ, not the moment ⟨r^(2γ)⟩. At fixed shape these are proportional. To separate them, redistribute the charge while keeping its total fixed. Let δn be the change of the normalized charge density and let P = (G² + F²)/(4πr²) be the electron density. Equation (4) is then dE = ∫ P δV d³r, with ∇²δV = 4πζ δn.

For an s1/2 state in a ball, expand the interior solution about the centre. With φ(0) = 3/2, the first terms are

g ∝ s − (3ζ/2)² s³/6, f ∝ −(3ζ/2) s²/3.

Squaring and adding gives

P = P₀[1 − (ζ²/2) r²/R² + …].

Choose w with ∇²w = P. Since ∇²r² = 6 and ∇²r⁴ = 20r²,

w = P₀[r²/6 − ζ²r⁴/(40R²) + …].

Both Laplacians may be exchanged because δV vanishes outside the charge, so dE = 4πζ∫ w δn d³r, or

dE = (2πζP₀/3)[δ⟨r²⟩ − (3ζ²/(20R²)) δ⟨r⁴⟩ + …]. (9)

The response at a given nuclear size is mainly to ⟨r²⟩. The power γ arises because P₀ changes as the nucleus grows. To this order, if ⟨r²⟩ stays fixed while ⟨r⁴⟩ increases, the level falls slightly. An isotope sequence in which the nuclear surface changes thus needs a shape term beside (2).

**A one-electron ion with Z = 120**

Take model nuclei that are uniform balls of radius 1.2 fm × A^(1/3), with A = 300 as reference. Then

ζ = 0.8757, γ = 0.4829, 2γ = 0.9658
R = 8.033 fm, y₁ = 3R²/5 = 38.72 fm².

The reduced Compton wavelength is 386.2 fm, so R = 0.0208 in the units of the derivation. Numerical integration is unnecessary for the energies of this model. Outside, the decaying solution is a combination of confluent hypergeometric functions; inside, a power series in s solves the equations with E ± 1 retained. The energy is the root at which the two ratios F/G agree at R.

The interior equations without E ± 1 give τ = −0.1585 for 1s. In (3), 2ζR = 0.03643 and (2ζR)^(2γ) = 0.0408, while Γ(2γ + 1) = 0.986. Hence

ΔE = 2 × 0.4829 × 1.4829 × 0.1585 × 0.0408/0.986
= 0.0094 mc²,

or 4802 eV with unrounded inputs. The numerical shift is 4553 eV, so the closed formula is about 5% too large at this radius. When the radius is reduced ten-thousandfold, the numerical shift divided by (3) is 0.99998. The corrections to the leading-order formula thus matter at the real size and fade for a small nucleus, as the derivation requires.

Now calibrate on the pair A = 300 and 302. Its radius change is 0.1719 fm² and its 1s shift is 9.335 eV, so

F = 9.335/0.1719 = 54.3 eV/fm².

For 30 added neutrons δ⟨r²⟩ = 2.540 fm². The linear formula predicts 54.31 × 2.540 = 137.9 eV. The numerical shift is 135.7 eV, so the prediction is 1.66% too large.

For the power law, x = 2.540/38.72 = 0.0656 and x_c = 0.1719/38.72 = 0.00444. It predicts

9.335 × [(1.0656)^γ − 1]/[(1.00444)^γ − 1] = 135.8 eV,

which is 0.11% too large. The leading estimate (8) for the linear error is

0.5171 × (0.0656 − 0.0044)/2 = 1.58%.

Keeping the full ratio instead of its first term gives 1.55%. The remaining difference from 1.66% is the error of the power law itself.

The 1s errors, relative to the numerical shift, grow with the neutron difference:

+10 neutrons: linear 0.49%, power law 0.03%
+20 neutrons: linear 1.08%, power law 0.07%
+30 neutrons: linear 1.66%, power law 0.11%

Read backwards, the 30-neutron shift gives 135.7/54.31 = 2.499 fm² by the linear formula and 2.537 fm² by the power law. The model value is 2.540 fm². The linear reading is too small because it assigns the larger nucleus too strong a response.

The same radii with other charges show the role of γ. The 1s linear error for 30 neutrons is 0.15% at Z = 40, 0.61% at Z = 80, 1.03% at Z = 100 and 1.66% at Z = 120. Even in the heaviest case it is a correction of per cent size, not a breakdown of the linear formula.

For a shape change at equal ⟨r²⟩, replace the ball by a density proportional to 1 − r²/R′², where R′ is its edge. The numerical 1s size shift falls by 0.29%. A law in ⟨r^(2γ)⟩ would predict a fall of 1.40%. At equal ⟨r²⟩ the new density has a ⟨r⁴⟩ about 9% larger than the ball, so the sign agrees with (9), and the smaller response supports the root-mean-square radius as the variable. The 0.29% is a fraction of the total size shift, about 13 eV; equation (9) cut after the ⟨r⁴⟩ term gives about 18 eV, the right sign but a third too much. This shape effect is about six times the 2.3 eV error of the linear formula over 30 neutrons, so a change of ⟨r⁴⟩ by a per cent or two at fixed ⟨r²⟩ matters as much as the power-law correction.

Recoil is absent from the model. A rough estimate, the 1s binding energy times the change of the electron-to-nucleus mass ratio, gives 0.04 eV for 30 neutrons. This is not a relativistic recoil calculation. The electron is fast near the nucleus, and a single recoil term such as ⟨p²⟩/2M, with p the electron momentum and M the nuclear mass, can change by several times this amount, which is still small beside 135.7 eV. Quantum-electrodynamic corrections and nuclear polarization are also left out.

**What the two derivations assume**

Both derivations neglect E ± 1 inside the nucleus and replace a by a₀. They use these approximations differently.

The matching argument compares a finite nucleus with a point nucleus. It needs a point solution, hence ζ < 1, and a total size shift small enough for the outer wave to remain nearly unchanged. The interior enters through one number, q. This route gives the total shift directly, but it does not show which part of the charge distribution the electron senses.

The growth argument starts from (4), which holds within the model for any finite nuclear size. The approximations enter when the electron density is said to scale as R^(2γ−2). A point nucleus supplies the constant of integration for the total shift, but that constant cancels between isotopes. This route also handles a change of shape.

It shows, too, how to measure the departure from the power law. Let F vary locally as y^p. The law predicts p = γ − 1 = −0.517. Finite differences of the numerical energies at A = 300 give

1s: −0.5535
2s: −0.570
2p1/2: −0.538
8s: −0.567

Expanding the integral of F as before, the linear error is −p(x − x_c)/2 and the power-law error is (γ − 1 − p)(x − x_c)/2. For 1s the latter is 0.036 × 0.0612/2 = 0.11%, as found above. For 2s, 2p1/2 and 8s the power-law errors at 30 neutrons are 0.16%, 0.06% and 0.15%, against linear errors of 1.72%, 1.62% and 1.70%.

The 1s and 8s electrons have very different energies and shifts, 135.7 eV and 0.456 eV for 30 neutrons, yet nearly the same relative dependence on radius. This agrees with the argument that the energy, and likewise a constant screening potential, sets the amplitude at the nucleus but not the leading power. In a neutral atom the relaxation of the other electrons would still have to be calculated.
